# Connecting Energy Bands Between k-Points by Wave-Function Overlap: verification in Python

```python
# Band connectivity from overlaps M_mn = <u_mk|u_nk'>, P = |M|^2, by maximising sum_n P[n, perm(n)].
# Result under test: for two bands with H = e(q) + (d0 + q d1).sigma, minimum gap Eg at q = 0,
# relative velocity hbar*dv = 2|d1|, kappa = Eg/(hbar dv), x = q/kappa:
#   P_keep = (1 + (1 + x1 x2)/sqrt((1+x1^2)(1+x2^2)))/2, labelled crossing iff x1 x2 < -1;
#   never for step h < 2 kappa, for a fraction sqrt(1 - 4 kappa^2/h^2) of offsets otherwise;
#   bisection exposes the gap in at most ceil(log2(h/2kappa)) steps.
# Example: 2D plane-wave model, energies in eV, wave numbers in 1/nm, G = 2 pi/a.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar, linear_sum_assignment
from scipy.stats import unitary_group

rng = np.random.default_rng(7)

def hungarian(cost):
    """Minimum-cost assignment by shortest augmenting paths; returns perm and dual potentials."""
    c = np.asarray(cost).tolist()
    n = len(c)
    inf = float("inf")
    u = [0.0]*(n+1); v = [0.0]*(n+1); row = [0]*(n+1); way = [0]*(n+1)
    for i in range(1, n+1):
        row[0] = i; j0 = 0
        minv = [inf]*(n+1); used = [False]*(n+1)
        while True:
            used[j0] = True; i0 = row[j0]; delta = inf; j1 = 0
            for j in range(1, n+1):
                if not used[j]:
                    cur = c[i0-1][j-1] - u[i0] - v[j]
                    if cur < minv[j]:
                        minv[j] = cur; way[j] = j0
                    if minv[j] < delta:
                        delta = minv[j]; j1 = j
            for j in range(n+1):
                if used[j]:
                    u[row[j]] += delta; v[j] -= delta
                else:
                    minv[j] -= delta
            j0 = j1
            if row[j0] == 0:
                break
        while j0:
            j1 = way[j0]; row[j0] = row[j1]; j0 = j1
    perm = [0]*n
    for j in range(1, n+1):
        perm[row[j]-1] = j-1
    return perm, np.array(u[1:]), np.array(v[1:])

def connect(P):
    return hungarian(1.0 - P)[0]

def weights(c1, c2):
    return np.abs(c1.conj().T @ c2)**2

def p_keep(x1, x2):
    return 0.5*(1 + (1 + x1*x2)/np.sqrt((1 + x1*x1)*(1 + x2*x2)))

def bisect(swapped, k1, k2, depth):
    """Number of bisections until no half is swapped (depth if it never stops), and last width."""
    if not swapped(k1, k2):
        return 0, k2 - k1
    for n in range(1, depth+1):
        km = 0.5*(k1 + k2)
        left, right = swapped(k1, km), swapped(km, k2)
        assert not (left and right)
        if left:
            k2 = km
        elif right:
            k1 = km
        else:
            return n, km - k1
    return depth, k2 - k1

# ---- assignment solver, dual certificate, one-half lemma
greedy_fail = 0; lemma_cases = 0; trials = 300
for t in range(trials):
    n = int(rng.integers(2, 7))
    allp = np.array(list(itertools.permutations(range(n))))
    P = np.abs(unitary_group.rvs(n+2, random_state=rng)[:n, :n])**2
    assert P.sum(0).max() < 1 + 1e-12 and P.sum(1).max() < 1 + 1e-12
    perm, u, v = hungarian(1 - P)
    scores = P[np.arange(n), allp].sum(1)
    assert list(allp[scores.argmax()]) == perm
    assert list(linear_sum_assignment(P, maximize=True)[1]) == perm
    slack = 1 - P - u[:, None] - v[None, :]
    assert slack.min() > -1e-12 and np.abs(slack[np.arange(n), perm]).max() < 1e-12
    greedy_fail += len(set(P.argmax(1))) < n
    A = rng.normal(size=(n+2, n+2)) + 1j*rng.normal(size=(n+2, n+2))
    near = np.abs(expm(1j*rng.uniform(0.02, 0.25)*(A + A.conj().T))[:n, :n])**2
    target = rng.permutation(n)
    Q = np.zeros((n, n)); Q[:, target] = near
    if Q[np.arange(n), target].min() > 0.5:
        lemma_cases += 1
        s2 = Q[np.arange(n), allp].sum(1)
        assert list(allp[s2.argmax()]) == list(target) and np.sort(s2)[-2] < s2.max()
assert greedy_fail > 0 and lemma_cases > 20
print(f"random matrices: {trials}, row-maximum rule not a permutation in {greedy_fail}")
print(f"one-half lemma applicable and confirmed in {lemma_cases} cases")

# ---- general linear two-band Hamiltonians
sig = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]], complex)
def two_band(d0, d1, k):
    return np.linalg.eigh(0.3*k*np.eye(2) + np.tensordot(d0 + k*d1, sig, 1))
nswap = 0
for t in range(200):
    d0, d1 = rng.normal(size=3), rng.normal(size=3)
    kc = -d0 @ d1/(d1 @ d1)
    eg = 2*np.linalg.norm(d0 + kc*d1); hv = 2*np.linalg.norm(d1); kap = eg/hv
    gap2 = lambda k: np.diff(two_band(d0, d1, k)[0])[0]**2
    assert abs(minimize_scalar(gap2).fun - eg**2) < 1e-8
    x1, x2 = np.sort(rng.uniform(-4, 4, 2))
    assert abs(gap2(kc + x1*kap) - eg**2 - (hv*x1*kap)**2) < 1e-9
    c1, c2 = two_band(d0, d1, kc + x1*kap)[1], two_band(d0, d1, kc + x2*kap)[1]
    P = weights(c1, c2)
    ph = np.exp(2j*np.pi*rng.random((2, 2)))
    assert np.abs(weights(c1*ph[0], c2*ph[1]) - P).max() < 1e-12
    assert abs(P[0, 0] - p_keep(x1, x2)) < 1e-10
    sw = connect(P) == [1, 0]
    assert sw == (x1*x2 < -1)
    if sw:
        nswap += 1
        assert eg < hv*(x2 - x1)*kap/2
    swf = lambda a_, b_: connect(weights(two_band(d0, d1, a_)[1], two_band(d0, d1, b_)[1])) == [1, 0]
    h = kap*10**rng.uniform(0, 3); s = rng.random()
    nb, _ = bisect(swf, kc - s*h, kc + (1 - s)*h, 40)
    assert nb <= max(0, int(np.ceil(np.log2(h/(2*kap)))))
assert 10 < nswap < 190

# canonical model with Eg = hbar dv = kappa = 1
def canon(q, gap=1.0):
    q = np.atleast_1d(q)
    return np.linalg.eigh(0.5*gap*sig[0].real + 0.5*q[:, None, None]*sig[2].real)
offs = (np.arange(2000) + 0.5)/2000
for h in (1.9, 2.2, 3.0, 10.0):
    ca, cb = canon(-offs*h)[1], canon((1 - offs)*h)[1]
    frac = np.mean([connect(weights(p, q)) == [1, 0] for p, q in zip(ca, cb)])
    pred = np.sqrt(max(0.0, 1 - 4/h**2))
    assert abs(frac - pred) < 1.5e-3  # resolution of the offset scan
    print(f"h/kappa = {h:4.1f}: mislabelled fraction scan {frac:.4f}, formula {pred:.4f}")
ca, cb = canon(-offs[::20]*0.01, 0.0)[1], canon((1 - offs[::20])*0.01, 0.0)[1]
assert all(connect(weights(p, q)) == [1, 0] for p, q in zip(ca, cb))
for s in (0.5, 0.2):
    h = 500.0
    res = weights(canon(-s*h)[1][0], canon((1 - s)*h)[1][0])[0, 0]
    assert abs(res*4*h*h*s*s*(1 - s)**2 - 1) < 1e-3
def interp_err(h, swap):
    q = np.linspace(-h/2, h/2, 401); e = canon(q)[0]; t = ((q + h/2)/h)[:, None]
    end = e[-1][::-1] if swap else e[-1]
    return np.abs(np.sort((1 - t)*e[0] + t*end, axis=1) - e).max()
for h in (1.0, 3.0, 8.0):
    assert abs(interp_err(h, True) - 0.5) < 1e-10
    assert abs(interp_err(h, False) - 0.5*(np.sqrt(1 + h*h/4) - 1)) < 1e-10
hx = brentq(lambda h: interp_err(h, True) - interp_err(h, False), 1, 8)
assert abs(hx - 2*np.sqrt(3)) < 1e-8
print(f"centred step: equal largest interpolation error at h/kappa = {hx:.4f}")

# ---- plane-wave model
a = 0.4; G = 2*np.pi/a
t0 = sc.hbar**2/(2*sc.m_e)/sc.e*1e18          # hbar^2/2m in eV nm^2
V = {(1, 0): 0.2, (0, 1): 0.2, (0, 2): 0.5, (2, 1): 0.05}
idx = [(i, j) for i in range(-4, 5) for j in range(-4, 5)]
pos = {g: n for n, g in enumerate(idx)}
nx = np.array([g[0] for g in idx]); ny = np.array([g[1] for g in idx])
Vmat = np.array([[V.get((abs(g[0]-f[0]), abs(g[1]-f[1])), 0.0) for f in idx] for g in idx])
mirror = np.array([pos[(i, -j)] for i, j in idx])
NB = 7
def bands(kx, ky=0.0):
    e, c = np.linalg.eigh(Vmat + np.diag(t0*((kx + nx*G)**2 + (ky + ny*G)**2)))
    return e[:NB], c[:, :NB]
def Pmat(k1, k2, ky=0.0):
    return weights(bands(k1, ky)[1], bands(k2, ky)[1])
def parity(c):
    return np.sum(c*c[mirror], axis=0)
print(f"a = {a} nm, G = {G:.4f} 1/nm, hbar^2/2m = {t0:.6f} eV nm^2, hbar^2 G^2/2m = {t0*G*G:.4f} eV")
print(f"V10 = {V[(1,0)]} eV, V01 = {V[(0,1)]} eV, V02 = {V[(0,2)]} eV, V21 = {V[(2,1)]} eV")
print(f"plane waves {len(idx)}, bands assigned {NB} (indices 0 to {NB-1})")

# real-space quadrature over ten cells: periodic parts overlap, full Bloch states do not
k1, k2 = 0.2*G, 0.3*G
c1, c2 = bands(k1)[1], bands(k2)[1]
X, Y = np.meshgrid(np.arange(160)*a/16, np.arange(16)*a/16, indexing="ij")
X, Y = X.ravel(), Y.ravel()
W = np.exp(1j*G*(np.outer(X, nx) + np.outer(Y, ny)))
u1, u2 = W @ c1, W @ c2
assert np.abs(u1.conj().T @ u2/len(X) - c1.T @ c2).max() < 1e-10
f1, f2 = u1*np.exp(1j*k1*X)[:, None], u2*np.exp(1j*k2*X)[:, None]
assert np.abs(f1.conj().T @ f2/len(X)).max() < 1e-10
P10 = weights(c1, c2)
cf = bands(k2 - G)[1]; cs = np.zeros_like(cf)
for (i, j), n in pos.items():
    if (i - 1, j) in pos:
        cs[pos[(i - 1, j)]] = cf[n]
assert np.abs(weights(c1, cs) - P10).max() < 1e-6   # basis truncation
assert np.abs(weights(c1, cf) - P10).max() > 0.5
p1, p2 = parity(c1), parity(c2)
assert np.abs(np.abs(p1) - 1).max() < 1e-9
assert P10[np.outer(p1, p2) < 0].max() < 1e-20
assert connect(P10) == [0, 1, 2, 3, 6, 4, 5]
print(f"N = 10, step 0.2G -> 0.3G: perm {connect(P10)}, largest row leakage {1 - P10.sum(1).min():.2e}")
print("parities of bands 4-6 at 0.2G:", [int(round(p)) for p in p1[4:]], "at 0.3G:", [int(round(p)) for p in p2[4:]])

def analyse(lo, ky, bounds):
    """Gap data from energies; critical step from overlaps on steps centred at the energy-gap minimum."""
    gap = lambda k: float(np.diff(bands(k, ky)[0])[lo])
    r = minimize_scalar(lambda k: gap(k)**2, bounds=bounds, method="bounded", options={"xatol": 1e-10})
    kc, eg = r.x, gap(r.x)
    q = eg/(4*t0*G)
    hv = np.sqrt(0.5*(gap(kc + q)**2 + gap(kc - q)**2) - eg**2)/q
    kap = eg/hv
    def margin(h):
        P = Pmat(kc - h/2, kc + h/2, ky)
        return P[lo, lo] + P[lo+1, lo+1] - P[lo, lo+1] - P[lo+1, lo]
    hc = brentq(margin, kap, 4*kap, xtol=1e-12)
    assert abs(hc/(2*kap) - 1) < 1e-2   # remote bands make the model only nearly two-band
    assert connect(Pmat(kc - 0.97*kap, kc + 0.97*kap, ky)) == list(range(NB))
    assert connect(Pmat(kc - 1.03*kap, kc + 1.03*kap, ky))[lo] == lo + 1
    return kc, eg, hv, kap, hc
to_ms = sc.e*1e-9/sc.hbar

kc, eg, hv, kap, hc = analyse(5, 0.0, (0.255*G, 0.275*G))
eg0, hv0 = 2*np.sqrt(2)*V[(2, 1)], 4*t0*G
assert abs(eg/eg0 - 1) < 0.04 and abs(hv/hv0 - 1) < 0.02   # second-order terms of size V/E
print(f"avoided crossing (bands 5,6): kx = {kc:.5f} 1/nm, kx/G = {kc/G:.5f}")
print(f"Eg = {eg:.5f} eV, first-order estimate {eg0:.5f} eV")
print(f"hbar dv = {hv:.5f} eV nm, estimate {hv0:.5f} eV nm, dv = {hv*to_ms:.4e} m/s")
print(f"kappa = {kap:.6f} 1/nm, 2 kappa = {2*kap:.6f} 1/nm")
print(f"critical step from overlaps = {hc:.6f} 1/nm, ratio to 2 kappa = {hc/(2*kap):.5f}")
print(f"mesh count G/(2 kappa) = {G/(2*kap):.1f}")

def signed_gap(k):
    e, c = bands(k)
    return (e[5] - e[4])*parity(c)[4]
kt = brentq(signed_gap, 0.22*G, 0.25*G, xtol=1e-13)
gt = float(np.diff(bands(kt)[0])[4])
assert gt < 1e-9
print(f"true crossing (bands 4,5): kx = {kt:.5f} 1/nm, kx/G = {kt/G:.5f}, gap {gt:.1e} eV")
for N in (20, 72, 100, 200):
    h = G/N
    j = int(kc//h); x1, x2 = (j*h - kc)/kap, ((j + 1)*h - kc)/kap
    P = Pmat(j*h, (j + 1)*h); pa = connect(P)
    assert abs(P[6, 6] - p_keep(x1, x2)) < 1e-2
    assert pa == ([0, 1, 2, 3, 4, 6, 5] if x1*x2 < -1 else list(range(NB)))
    jt = int(kt//h); Pt = Pmat(jt*h, (jt + 1)*h); pt = connect(Pt)
    assert pt == [0, 1, 2, 3, 5, 4, 6] and Pt[4, 4] < 1e-20
    print(f"N = {N}: h = {h:.5f} 1/nm, h/kappa = {h/kap:.3f}, x1 = {x1:.3f}, x2 = {x2:.3f}, x1x2 = {x1*x2:.3f}")
    print(f"   P_keep {P[6,6]:.4f}, formula {p_keep(x1,x2):.4f}, perm avoided {pa[4:]}, perm true {pt[4:]}")
    if h > 2*kap:
        print(f"   mislabelled fraction of offsets {np.sqrt(1 - 4*kap**2/h**2):.4f}")

# off the mirror line the protected crossing opens
ky = 0.002*G
kc2, eg2, hv2, kap2, hc2 = analyse(4, ky, (kt - 0.003*G, kt + 0.003*G))
coup = 2*t0*ky*G; mix = np.sqrt(2)*V[(2, 1)]/(2*V[(0, 2)]); eg2e = 2*coup*mix
assert abs(eg2/eg2e - 1) < 0.08   # leading-order estimate
print(f"ky = {ky:.5f} 1/nm: even-odd coupling {coup:.5f} eV, admixture {mix:.5f}")
print(f"Eg' = {eg2:.6f} eV, estimate {eg2e:.6f} eV, at kx = {kc2:.5f} 1/nm")
print(f"hbar dv' = {hv2:.5f} eV nm, 2 kappa' = {2*kap2:.6f} 1/nm, critical step {hc2:.6f} 1/nm")
print(f"mesh count G/(2 kappa') = {G/(2*kap2):.0f}")
ka, kb = 0.2*G, 0.25*G
Pon, Poff = Pmat(ka, kb), Pmat(ka, kb, ky)
assert connect(Pon) == connect(Poff) == [0, 1, 2, 3, 5, 4, 6]
assert Pon[4, 4] < 1e-20 and Poff[4, 4] > 1e-8
print(f"step 0.20G -> 0.25G, h = {kb-ka:.5f} 1/nm: perm {connect(Poff)[4:]} on and off the line")
print(f"residual P44 on line {Pon[4,4]:.1e}, off line {Poff[4,4]:.3e}")
depth = 16
n_on, w_on = bisect(lambda p, q: connect(Pmat(p, q)) != list(range(NB)), ka, kb, depth)
n_off, w_off = bisect(lambda p, q: connect(Pmat(p, q, ky)) != list(range(NB)), ka, kb, depth)
bound = int(np.ceil(np.log2((kb - ka)/(2*kap2))))
assert abs(w_on*2**depth/(kb - ka) - 1) < 1e-6 and n_on == depth
assert 0 < n_off <= bound
print(f"off line: swap gone after {n_off} bisections (bound {bound}), width {w_off:.6f} 1/nm")
print(f"on line: still swapped after {n_on} bisections, width {w_on:.3e} 1/nm")
print(f"on line: gap bound hbar dv' h/2 = {hv2*w_on/2:.2e} eV")
print("all tests passed")
```

It prints:

```
random matrices: 300, row-maximum rule not a permutation in 217
one-half lemma applicable and confirmed in 194 cases
h/kappa =  1.9: mislabelled fraction scan 0.0000, formula 0.0000
h/kappa =  2.2: mislabelled fraction scan 0.4170, formula 0.4166
h/kappa =  3.0: mislabelled fraction scan 0.7450, formula 0.7454
h/kappa = 10.0: mislabelled fraction scan 0.9800, formula 0.9798
centred step: equal largest interpolation error at h/kappa = 3.4641
a = 0.4 nm, G = 15.7080 1/nm, hbar^2/2m = 0.038100 eV nm^2, hbar^2 G^2/2m = 9.4008 eV
V10 = 0.2 eV, V01 = 0.2 eV, V02 = 0.5 eV, V21 = 0.05 eV
plane waves 81, bands assigned 7 (indices 0 to 6)
N = 10, step 0.2G -> 0.3G: perm [0, 1, 2, 3, 6, 4, 5], largest row leakage 4.24e-06
parities of bands 4-6 at 0.2G: [1, -1, 1] at 0.3G: [-1, 1, 1]
avoided crossing (bands 5,6): kx = 4.14826 1/nm, kx/G = 0.26409
Eg = 0.13912 eV, first-order estimate 0.14142 eV
hbar dv = 2.39136 eV nm, estimate 2.39388 eV nm, dv = 3.6331e+06 m/s
kappa = 0.058177 1/nm, 2 kappa = 0.116354 1/nm
critical step from overlaps = 0.116354 1/nm, ratio to 2 kappa = 1.00000
mesh count G/(2 kappa) = 135.0
true crossing (bands 4,5): kx = 3.72897 1/nm, kx/G = 0.23739, gap 7.6e-14 eV
N = 20: h = 0.78540 1/nm, h/kappa = 13.500, x1 = -3.803, x2 = 9.697, x1x2 = -36.881
   P_keep 0.0320, formula 0.0320, perm avoided [4, 6, 5], perm true [5, 4, 6]
   mislabelled fraction of offsets 0.9890
N = 72: h = 0.21817 1/nm, h/kappa = 3.750, x1 = -0.053, x2 = 3.697, x1x2 = -0.197
   P_keep 0.6046, formula 0.6046, perm avoided [4, 5, 6], perm true [5, 4, 6]
   mislabelled fraction of offsets 0.8459
N = 100: h = 0.15708 1/nm, h/kappa = 2.700, x1 = -1.103, x2 = 1.597, x1x2 = -1.762
   P_keep 0.3642, formula 0.3642, perm avoided [4, 6, 5], perm true [5, 4, 6]
   mislabelled fraction of offsets 0.6718
N = 200: h = 0.07854 1/nm, h/kappa = 1.350, x1 = -1.103, x2 = 0.247, x1x2 = -0.272
   P_keep 0.7373, formula 0.7373, perm avoided [4, 5, 6], perm true [5, 4, 6]
ky = 0.03142 1/nm: even-odd coupling 0.03760 eV, admixture 0.07071
Eg' = 0.005164 eV, estimate 0.005318 eV, at kx = 3.72838 1/nm
hbar dv' = 2.38054 eV nm, 2 kappa' = 0.004339 1/nm, critical step 0.004339 1/nm
mesh count G/(2 kappa') = 3620
step 0.20G -> 0.25G, h = 0.78540 1/nm: perm [5, 4, 6] on and off the line
residual P44 on line 3.1e-30, off line 5.335e-05
off line: swap gone after 8 bisections (bound 8), width 0.003068 1/nm
on line: still swapped after 16 bisections, width 1.198e-05 1/nm
on line: gap bound hbar dv' h/2 = 1.43e-05 eV
all tests passed
```
